# Open-Short De-embedding of a MOS Capacitor Behind Pad and Lead

Suppose that a silicon wafer goes back for another anneal if its interface-trap density exceeds \(3\times10^{11}\ \mathrm{eV^{-1}cm^{-2}}\). The density is read from the small-signal conductance of a MOS capacitor. In the example below, the raw admittance, read at the frequency of the true trap-loss peak, gives \(3.9\times10^{11}\), and the wafer goes back. With the contact pad and the lead removed, the same reading gives \(2.0\times10^{11}\), and the wafer passes. The decision hangs on the removal. The order of removal affects the value: taking off the lead before the pad would give \(1.7\times10^{11}\), which also passes but is 17% too low at that frequency.

## One frequency by hand

The capacitor has admittance \(Y_d\) and sits at the end of a metal lead of series impedance \(Z_s\). The contact pad has admittance \(Y_p\) and lies directly across the instrument's port, outside the lead. The time factor is \(e^{+j\omega t}\) and \(Y=G+jB\), so a capacitor has positive \(B\).

Three structures are read: the device (\(Y_m\)), an open in which the device is absent (\(Y_o\)), and a short in which the lead end is grounded (\(Y_s\)). At 10 MHz the synthetic readings, in mS, are

\[
\begin{aligned}
Y_m&=0.06501+1.74376j,\\
Y_o&=0.00986+0.31385j,\\
Y_s&=100.00591-0.31444j .
\end{aligned}
\]

The pad is in parallel with all the rest, and parallel admittances add. It is therefore removed first, by subtraction:

\[
\begin{aligned}
Y_m-Y_o&=0.05515+1.42991j\ \mathrm{mS},\\
Y_s-Y_o&=99.99605-0.62829j\ \mathrm{mS}.
\end{aligned}
\]

What remains is the lead in series with the device, or the lead alone. Series impedances add, so both numbers are inverted, using \(1/(G+jB)=(G-jB)/(G^2+B^2)\). The results below carry unrounded readings; starting from the printed digits changes the last places slightly:

\[
\begin{aligned}
\frac1{Y_m-Y_o}&=26.931-698.307j\ \Omega,\\
\frac1{Y_s-Y_o}&=10.000+0.063j\ \Omega .
\end{aligned}
\]

The second line is the lead: 10 Ω, and 1 nH with \(\omega L=0.063\ \Omega\). Subtraction leaves the device impedance \(16.931-698.370j\ \Omega\), and a last inversion gives

\[
Y_d=0.03469+1.43106j\ \mathrm{mS}.
\]

The admittance of the device solved by itself is the same to all the digits shown. The susceptance changed by about a fifth between \(Y_m\) and \(Y_d\), but the conductance fell by almost half. The trap density will be read from the conductance.

## The general formula and the algorithm

With ideal standards the circuit gives

\[
Y_m=Y_p+\frac1{Z_s+1/Y_d},\qquad Y_o=Y_p,\qquad Y_s=Y_p+\frac1{Z_s}.
\]

The open lead carries no current, so \(Y_o\) contains no trace of \(Z_s\). Subtracting \(Y_o\) and inverting,

\[
\frac1{Y_m-Y_o}=Z_s+\frac1{Y_d},\qquad \frac1{Y_s-Y_o}=Z_s .
\]

The difference of these lines is \(1/Y_d\), hence

\[
Y_d=\left[\frac1{Y_m-Y_o}-\frac1{Y_s-Y_o}\right]^{-1}.
\]

No model of pad or lead is needed, and each frequency is treated separately. The conditions are that the circuit is linear, that pad and lead are the same in all three structures, that the standards are ideal, that \(Y_d\) and \(Z_s\) are finite and nonzero, and that \(1+Z_sY_d\ne0\), so that \(Y_m\) is finite. In code, with complex numbers or arrays:

```python
def deembed(y_m, y_o, y_s):
    a = y_m - y_o          # remove the pad
    b = y_s - y_o
    return 1 / (1/a - 1/b) # remove the lead
```

If \(Z_s\to0\), then \(1/(Y_s-Y_o)\to0\) and the formula reduces to \(Y_m-Y_o\): subtracting the open is enough. In the opposite limit, \(|Z_sY_d|\gg1\), the device looks like a second short. The two inverses are then nearly equal, and their difference is lost in the reading errors.

## What the wrong order does

Suppose the lead is removed first and the pad afterwards:

\[
Y_w=\frac1{1/Y_m-1/Y_s}-\frac1{1/Y_o-1/Y_s}
=\frac{Y_mY_s}{Y_s-Y_m}-\frac{Y_oY_s}{Y_s-Y_o}.
\]

On a common denominator the numerator is \(Y_s[Y_m(Y_s-Y_o)-Y_o(Y_s-Y_m)]\). The products \(Y_mY_o\) cancel, which leaves

\[
Y_w=\frac{Y_s^2\,(Y_m-Y_o)}{(Y_s-Y_m)(Y_s-Y_o)} .
\]

The correct formula, on a common denominator, reads

\[
Y_d=\frac{(Y_m-Y_o)(Y_s-Y_o)}{Y_s-Y_m}.
\]

Dividing the two, and using \(Y_s=Y_p+1/Z_s\) and \(Y_s-Y_o=1/Z_s\),

\[
\frac{Y_w}{Y_d}=\left(\frac{Y_s}{Y_s-Y_o}\right)^2=(1+Z_sY_p)^2 .
\]

The factor is close to one when \(|Z_sY_p|\ll1\), yet its phase matters: it turns part of the large susceptance into a false conductance.

## A device whose answer is known

The test device is a capacitor on n-type silicon in depletion at 300 K. Its oxide capacitance \(C_{ox}\) is in series with two parallel branches, the depletion capacitance \(C_D\) and the trap admittance \(Y_{it}\). The oxide is 5 nm of SiO2 and the area is \(S=10^{-4}\ \mathrm{cm^2}\), so \(C_{ox}=69.06\) pF.

**Depletion branch.** Let \(\psi\) be the band bending, \(N=10^{17}\ \mathrm{cm^{-3}}\) the doping, \(\varepsilon_s\) the silicon permittivity and \(V_T=kT/q\). With majority electrons in Boltzmann statistics, the charge density where the bending is \(s\) is \(qN(1-e^{-s/V_T})\). Multiplying Poisson's equation by the field and integrating once gives the charge \(Q\) per area:

\[
\begin{aligned}
Q^2&=2\varepsilon_s\int_0^\psi qN(1-e^{-s/V_T})\,ds,\\
C_D&=S\frac{dQ}{d\psi}=\frac{S\,\varepsilon_s\,qN(1-e^{-\psi/V_T})}{Q}.
\end{aligned}
\]

For \(\psi=0.10\) V this is 32.64 pF.

**Trap branch.** A trap with occupation \(f\) captures electrons at the rate \(c\,n_s(1-f)\) and emits them at the rate \(ef\), where \(n_s=Ne^{-\psi/V_T}\) is the surface electron density. Equilibrium requires \(ef_0=cn_s(1-f_0)\), so \(cn_s+e=cn_s/f_0\). A small voltage \(v_1\) changes \(n_s\) by \(n_sv_1/V_T\). To first order,

\[
\left(j\omega+\frac{cn_s}{f_0}\right)f_1=cn_s(1-f_0)\frac{v_1}{V_T}.
\]

With \(\tau=1/(cn_s)\) this becomes

\[
f_1=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,\frac{v_1}{V_T}.
\]

The trap current is \(j\omega q f_1\), summed over a uniform density \(D_{it}\) per eV and area. With the energy \(E\) in eV, \(df_0=-f_0(1-f_0)\,dE/V_T\), so the sum over energy becomes an integral over \(f_0\):

\[
Y_{it}=j\omega qD_{it}S\int_0^1\frac{df_0}{1+j\omega\tau f_0}
=\frac{qD_{it}S}{\tau}\ln(1+j\omega\tau).
\]

The known values are \(D_{it}=2\times10^{11}\ \mathrm{eV^{-1}cm^{-2}}\), for which \(qD_{it}S=3.204\) pF, and \(\tau=47.85\) ns. The latter follows from \(c=\sigma v\), with capture cross-section \(\sigma=10^{-15}\ \mathrm{cm^2}\), velocity \(v=10^7\) cm/s and \(n_s=2.09\times10^{15}\ \mathrm{cm^{-3}}\).

**Synthetic readings.** If the readings were computed from the same series-parallel expression that is then inverted, a wrong reduction of the circuit could pass unnoticed. They are obtained from Kirchhoff's current law instead. With node 1 at the port, node 2 at the lead end, node 3 at the silicon surface and a current \(I\) fed into the port,

\[
\begin{aligned}
(Y_p+1/Z_s)V_1-V_2/Z_s&=I,\\
-V_1/Z_s+(1/Z_s+j\omega C_{ox})V_2-j\omega C_{ox}V_3&=0,\\
-j\omega C_{ox}V_2+(j\omega C_{ox}+j\omega C_D+Y_{it})V_3&=0,
\end{aligned}
\]

and \(Y_m=I/V_1\). The pad is 5 pF in series with 100 Ω; its inner node adds one more equation. \(Y_{it}\) is summed numerically over trap energy. The known \(Y_d\) comes from the device circuit alone.

Over 61 frequencies from 0.1 to 100 MHz, the recovered \(Y_d\) differs from the known one by at most \(1.1\times10^{-12}\), relative to \(|Y_d|\). The conductance differs by at most \(1.3\times10^{-9}\), relative to itself. At 100 MHz the measured conductance is 2.947 mS and the device's own is 0.105 mS: 96% of the reading belonged to the fixture or to its interplay with the device.

## From admittance to trap density

The oxide is a known series capacitance and is removed in the same way as the lead:

\[
Y_c=\left[\frac1{Y_d}-\frac1{j\omega C_{ox}}\right]^{-1}=j\omega C_D+Y_{it}.
\]

Its real part \(G_p\) contains the traps alone. Since the real part of \(\ln(1+jx)\) is \(\tfrac12\ln(1+x^2)\),

\[
\frac{G_p}{\omega}=qD_{it}S\,\frac{\ln(1+x^2)}{2x},\qquad x=\omega\tau .
\]

Setting the derivative to zero gives \(2x^2/(1+x^2)=\ln(1+x^2)\). The nonzero root is \(x=1.9803\), where the fraction equals 0.4024.

A parabola through the three highest points of the recovered sweep, on a logarithmic frequency axis, puts the peak at 6.59 MHz with height 1.289 pF. Therefore

\[
\begin{aligned}
D_{it}&=\frac{1.289\ \mathrm{pF}}{0.4024\,qS}=2.00\times10^{11}\ \mathrm{eV^{-1}cm^{-2}},\\
\tau&=\frac{1.9803}{2\pi\times6.59\ \mathrm{MHz}}=47.8\ \mathrm{ns},
\end{aligned}
\]

in agreement with the input. In the raw data \(G_p/\omega\) is largest at 100 MHz, the end of the sweep, so its highest point is not the trap peak. Neither the raw curve nor the one with only the open subtracted has a local maximum in the sweep, and the wrong-order curve peaks near 5.3 MHz, where it would give \(1.70\times10^{11}\).

For a comparison the frequency is now held at the true peak, 6.586 MHz, and \(G_p/\omega\) is divided by \(0.4024\,qS\). The apparent densities, in \(10^{11}\ \mathrm{eV^{-1}cm^{-2}}\), are:

- raw reading: 3.92
- open subtracted only: 2.76
- wrong order: 1.67
- open-short: 2.00

The signs and sizes can be followed by hand. The device capacitance near the peak is \(C\approx23\) pF. A small change \(\delta Y\) before oxide removal becomes \((Y_c/Y_d)^2\delta Y\) after it. To leading order in the losses,

\[
\left(\frac{Y_c}{Y_d}\right)^2\approx\left(\frac{C_{ox}}{C_{ox}-C}\right)^2\approx2.25 .
\]

*Open only.* The lead remains, and \(Y_d/(1+Z_sY_d)\approx Y_d-Z_sY_d^2\). With \(Y_d\approx j\omega C\) and a lead resistance \(R\), the conductance rises by \(R\omega^2C^2\). In \(G_p/\omega\) this is \(2.25\,\omega RC^2\approx0.49\) pF, or 38% of 1.289 pF.

*Wrong order.* The factor \((1+Z_sY_p)^2\) has a phase of about \(2\omega RC_{pad}=0.0041\) rad. Multiplying \(G+jB\) by \(1+j\delta\) changes \(G\) by \(-\delta B\). The result is \(-2.25\times0.0041\times23\ \mathrm{pF}\approx-0.21\) pF, or −17%.

*Raw.* The pad adds its own loss, and its capacitance also raises the oxide-removal factor, from 2.25 to about 2.8. Together with the lead this nearly doubles the result.

## Which fixtures the recipe can handle

The pad-and-lead circuit is a special case of a linear two-port. Let

\[
V_1=aV_2+bI_2,\qquad I_1=cV_2+dI_2,\qquad ad-bc=1,
\]

with \(I_2\) flowing into the load. The last condition expresses reciprocity; here \(c\) is no longer the capture coefficient. The device imposes \(I_2=Y_dV_2\), the open \(I_2=0\) and the short \(V_2=0\), so

\[
Y_m=\frac{c+dY_d}{a+bY_d},\qquad Y_o=\frac ca,\qquad Y_s=\frac db .
\]

The differences are

\[
\begin{aligned}
Y_m-Y_o&=\frac{(ad-bc)Y_d}{a(a+bY_d)}=\frac{Y_d}{a(a+bY_d)},\\
Y_s-Y_o&=\frac{ad-bc}{ab}=\frac1{ab}.
\end{aligned}
\]

Subtracting the inverses,

\[
\frac{a(a+bY_d)}{Y_d}-ab=\frac{a^2}{Y_d}.
\]

For any such fixture with nonzero \(a\) and \(b\), the recipe therefore returns \(Y_d/a^2\), where \(a=V_1/V_2\) is the voltage ratio with the far end open. It is correct when \(a^2=1\). For pad outside lead, an open end means no current in the lead and no voltage drop, so \(a=1\). In 100 random reciprocal fixtures the returned value, multiplied by \(a^2\), agreed with \(Y_d\) within a relative \(10^{-8}\).

A real lead also has capacitance along its length. Let its total shunt admittance \(Y_\ell\) be spread uniformly. Measured from the open end in units of the lead length, the voltage obeys \(V''=Z_sY_\ell V\), with \(V'=0\) at the start because no current flows there. Hence \(V=V_2\cosh(s\sqrt{Z_sY_\ell})\), and at the port

\[
a=\cosh\sqrt{Z_sY_\ell},\qquad a^2\approx1+Z_sY_\ell\quad(|Z_sY_\ell|\ll1).
\]

With 0.2 pF on the lead, the apparent density becomes \(2.007\times10^{11}\), an error of 0.3%. It grows with frequency and lead resistance. Three readings of this kind cannot reveal it, since \(a\) has to be known separately.

## Imperfect standards and reading errors

**Short.** If the short leaves a residual \(Z_r\), the second inverse is \(Z_s+Z_r\), and the recovered device impedance is too small by \(Z_r\). For 0.1 Ω the density falls by 0.4%. This is one hundredth of the 38% lead error, as 0.1 Ω is one hundredth of the lead resistance.

**Open.** Let the open have a fringe admittance \(Y_r\) at the lead end that is absent when the device is there. Then \(Y_o=Y_p+Y_r/(1+Z_sY_r)\), and

\[
\begin{aligned}
Y_m-Y_o&=\frac{Y_d-Y_r}{(1+Z_sY_d)(1+Z_sY_r)},\\
Y_s-Y_o&=\frac1{Z_s(1+Z_sY_r)}.
\end{aligned}
\]

The difference of the inverses is

\[
\frac{(1+Z_sY_r)\,[\,1+Z_sY_d-Z_s(Y_d-Y_r)\,]}{Y_d-Y_r}
=\frac{(1+Z_sY_r)^2}{Y_d-Y_r},
\]

so the recipe returns \((Y_d-Y_r)/(1+Z_sY_r)^2\). For 0.02 pF the density changes by only −0.02%. Two effects nearly cancel here: the lower capacitance reduces the oxide-removal factor by about 0.09%, and the phase of the denominator adds about 0.07%.

**Reading errors.** Write \(\alpha=Y_m-Y_o\), \(\beta=Y_s-Y_o\) and \(u=Z_sY_d\). From \(1/Y_d=1/\alpha-1/\beta\),

\[
-\frac{\delta Y_d}{Y_d^2}=-\frac{\delta\alpha}{\alpha^2}+\frac{\delta\beta}{\beta^2}.
\]

Inserting \(\alpha=Y_d/(1+u)\) and \(\beta=1/Z_s\) gives \(\delta Y_d=(1+u)^2\delta\alpha-u^2\delta\beta\). The open enters both differences, with total coefficient \(-(1+u)^2+u^2=-(1+2u)\). Hence, to first order,

\[
\delta Y_d=(1+u)^2\,\delta Y_m-(1+2u)\,\delta Y_o-u^2\,\delta Y_s .
\]

For \(|u|\ll1\) the short may have a larger absolute error than the other two. For \(|u|\gg1\) the errors of the device and short readings are multiplied by about \(|u|^2\), that of the open by about \(2|u|\). In the example \(|u|\) is 0.0095 at the trap peak and 0.14 at 100 MHz.

A small \(|u|\) does not guarantee a good conductance. Give each reading an independent random error, equally divided between real and imaginary parts, with rms size 0.1% of that reading's magnitude. At the peak frequency \(Y_d\) then has an rms error of 0.124% of \(|Y_d|\), but the density scatters by 3.5%. The reason is the small loss angle: the real part of the error is \(0.124\%/\sqrt2\) of 23 pF, or 0.020 pF. Oxide removal makes it 0.045 pF, to be compared with a signal of 1.289 pF.

## The example beside a real capacitor

The parameters are round values in the regime of silicon test capacitors. The trap density is high: a well-annealed Si/SiO2 interface has roughly \(10^{10}\ \mathrm{eV^{-1}cm^{-2}}\) near midgap. The bias used here probes traps about 0.25 eV below the conduction band, where the density is usually higher. At \(10^{10}\ \mathrm{eV^{-1}cm^{-2}}\), with frequency, bias and fixture unchanged, the signal is twenty times smaller. Errors that come from a fixed false conductance (lead, wrong order, residual short, lead capacitance, reading noise) grow 18 to 19 times in relative size. Errors proportional to the signal do not grow: the raw error rises only about 14 times, and the cancellation found for the open fringe is lost, its error going from −0.02% to about +1.2%. The 3.5% scatter would become about 65%, so averaging or a smaller phase error would be needed.

The assumption that matters most lies in the trap model. Real interfaces have a surface potential that varies from place to place, which spreads \(\tau\) and flattens the peak. For a Gaussian spread of \(1.5\,kT/q\), a rough value, applied to \(\tau\) alone with \(C_D\) held fixed, the peak height is 0.69 of the uniform one. Using the factor 0.4024 would then give a density about 30% too low, even after perfect de-embedding. The width of the measured peak has to be fitted as well. \(C_{ox}\), taken as known here, needs its own measurement.

A metal short does not remove the silicon's series resistance. A 1 µm epilayer with mobility 700 cm²/Vs contributes 0.09 Ω. For the wafer below, of resistivity \(\rho\), let a disc of radius \(r_0\) feed a uniform current density \(I/\pi r_0^2\) into a thick substrate. A point current \(dI\) at the surface produces the potential \(\rho\,dI/2\pi r\), so the potential at the centre is

\[
\int_0^{r_0}\frac{\rho}{2\pi r}\,\frac{I}{\pi r_0^2}\,2\pi r\,dr=\frac{\rho I}{\pi r_0}.
\]

The centre has the highest potential, so \(\rho/\pi r_0\) is an upper estimate: 0.28 Ω for 0.005 Ω cm. Both resistances together raise the apparent density by 1.4%. A resistive back contact would add to this.

Three further assumptions can be examined at this bias: the oxide field, tunnelling and Boltzmann statistics. The oxide field due to the depletion charge is 0.14 MV/cm, against a breakdown field of roughly 10 MV/cm. Direct tunnelling through a flat 3 eV barrier, with an effective mass of 0.4 electron masses, carries a factor \(e^{-56}\). For the silicon surface electrons alone, striking the oxide at thermal velocity, the conductance is some fifteen orders of magnitude below the smallest device conductance in the sweep. Electrons tunnelling from the gate can contribute orders of magnitude more, depending on the gate bias and work function. Neither they nor leakage through oxide defects are covered by this estimate. The doping is 0.4% of the band density of states, so Boltzmann statistics are adequate. The full set of values is in the numerical output.

## Numbers as computed

```
Oxide capacitance: 69.06 pF
Depletion capacitance: 32.64 pF
Trap capacitance q*Dit*area: 3.204 pF
Surface electron density: 2.09e+15 cm^-3
Trap time, input: 47.85 ns
Worked frequency: 10 MHz
Ym: 0.06501 +1.74376j mS
Yo: 0.00986 +0.31385j mS
Ys: 100.00591 -0.31444j mS
Ym-Yo: 0.05515 +1.42991j mS
Ys-Yo: 99.99605 -0.62829j mS
1/(Ym-Yo): 26.93092 -698.30709j ohm
1/(Ys-Yo): 10.00000 +0.06283j ohm
Device impedance: 16.93092 -698.36992j ohm
Yd recovered: 0.03469 +1.43106j mS
Yd known: 0.03469 +1.43106j mS
1 MHz Ym: 0.00158 +0.17942j mS
1 MHz Yd recovered: 0.00126 +0.14801j mS
100 MHz Ym: 2.94725 +16.65296j mS
100 MHz Yd recovered: 0.10477 +13.97337j mS
Largest relative error of Yd: 1.1e-12
Largest relative error of G: 1.3e-09
Peak position w*tau: 1.9803
Peak factor: 0.4024
Recovered peak frequency: 6.59 MHz
Recovered peak Gp/w: 1.289 pF
Dit from recovered sweep: 2.0000e+11 1/(eV cm^2)
Trap time from recovered sweep: 47.83 ns
Raw Gp/w is largest at: 100 MHz
True peak frequency: 6.586 MHz
Apparent Dit at true peak frequency, 1/(eV cm^2):
  raw: 3.9223e+11
  open only: 2.7585e+11
  wrong order: 1.6694e+11
  open-short: 2.0000e+11
  short with 0.1 ohm left: 1.9924e+11
  open with 0.02 pF fringe: 1.9996e+11
  lead with 0.2 pF shunt: 2.0066e+11
  silicon resistance added: 2.0282e+11
Epilayer resistance: 0.089 ohm
Wafer spreading resistance, upper: 0.282 ohm
|Zs*Yd| at true peak frequency: 0.0095
|Zs*Yd| at 100 MHz: 0.1400
Reading noise, relative rms: 0.1 %
Yd noise, relative rms: 0.124 %
Dit spread from noise at one frequency: 3.48 %
Fluctuation width, in kT/q: 1.5
Peak height with/without fluctuations: 0.689
Oxide field: 0.144 MV/cm
Tunnelling exponent: 56.1
Tunnelling conductance, bound: 5.5e-24 S
Smallest device conductance in sweep: 1.3e-08 S
Minority/majority density at surface: 2.3e-11
Doping / band density of states: 0.0036
```
